Zero-temperature shot noise and the Fano factor of a coherent channel, part 2

The problem is the zero-frequency noise of the current through a coherent conductor between two reservoirs. The algebra uses atomic units, ħ = e = m_e = 1, so that h = 2π. The bias is V = μ_L − μ_R, the difference of the chemical potentials, and the window is μ_R < E < μ_L. The T_n are the eigenvalues of t†t, where t is the transmission matrix from left to right; the corresponding modes are the eigenchannels. I is the mean current, G = I/V the conductance, S the one-sided noise density, and f_L and f_R are the occupations of states arriving from the left and right. An electron has mass m and velocity v, and k in kθ is Boltzmann's constant.

The charge variance grows at the rate S/2, and the Fano factor is

F = (S/2)/I = S/(2I). (3)

A Poisson stream has F = 1, or S = 2eI in SI units. For one spin,

S = (1/π) ∫ dE Σ { T_n[f_L(1 − f_L) + f_R(1 − f_R)] + T_n(1 − T_n)(f_L − f_R)² }. (15)

The theorem assumes zero temperature, T_n constant over the window and, as its assumption (b), electrons that do not interact and cross the conductor elastically and coherently. It gives

F = Σ T_n(1 − T_n) / Σ T_n. (6)

For one spin the mean charge then grows at the rate (V/2π) Σ T_n and its variance at (V/2π) Σ T_n(1 − T_n). Counting independent attempts suggests the third-cumulant rate (V/2π) Σ T_n(1 − T_n)(1 − 2T_n), still to be tested.

In a measurement of duration D, the variance also contains (1/π²) Σ T_n² ln D. It comes from integrating twice a correlation proportional to 1/τ² at long time lags τ.

With M = t†t in some basis of incoming modes, Section 8 showed that treating those modes as independent overestimates the noise:

Σ_a M_aa(1 − M_aa) = Σ T_n(1 − T_n) + Σ_{a≠b} |M_ab|².

11. Proposition 2: the part played by filling

Proposition 2. If the window states from the left are independently occupied with probability f and those from the right are empty, then, for T_n constant over the window,

F = 1 − f Σ T_n²/Σ T_n. (17)

Proof. With f_L = f and f_R = 0, the summand in (15) is

T_n f(1 − f) + T_n(1 − T_n)f² = fT_n − f²T_n² = fT_n(1 − fT_n).

The mean current is proportional to Σ fT_n with half the prefactor of S. Dividing as in (3) gives Σ fT_n(1 − fT_n)/Σ fT_n, which is (17). ∎

For f → 0 the stream is Poissonian whatever the transmissions. For f = 1 the theorem is recovered. At fixed T_n the noise per unit current falls linearly with the filling. In this model the suppression 1 − F is therefore the product of the filling f and the weighted mean transmission Σ T_n²/Σ T_n, and it is largest when the incoming states are completely filled.

12. A test by time evolution

The formulas were compared with the evolution of a many-electron state on a lattice, which makes no use of scattering theory. One spin direction is used, with ħ = 1 and hopping energy 1. Each lead has two legs of 228 sites, with leg energies +0.3 and −0.3. The junction is a bond matrix with singular values 0.9 and 0.3 that mixes the legs. At first the leads are disconnected, the left one filled up to energy 0.6 and the right one up to −0.6. The junction is then switched on, and the cumulants of the electron number on the right are followed.

Growth rates were fitted between times 30 and 137. The mean was fitted by a straight line, and the higher cumulants by a straight line plus a logarithmic term. In a closed lead of length L the levels near the Fermi energy have spacing Δ = πv/L. When the Fermi level lies midway between two levels, the sum over filled levels turns the continuum factor 1/τ into (Δ/2)/sin(Δτ/2). Two integrations of its square then give ln sin(πvD/2L) in place of ln D. This form was used, averaged over the two Fermi velocities.

At the centre of the window the eigenvalues are 0.986 and 0.299. They vary with energy, so the formulas were integrated over the window. The rates are:

mean: 0.24404 from evolution, 0.24405 from the formula;
variance: 0.04225 from evolution, 0.04222 from the formula;
third cumulant: 0.01375 from evolution, 0.01376 from the formula.

The Fano factor from the evolved state is 0.04225/0.24404 = 0.173. Using the diagonal elements of t†t in the leg basis would give a variance rate of 0.0881, about twice the evolved one. The excess has the sign derived in Section 8.

In a second run the window states on the left were occupied with probability 0.2. The variance rate was 0.04076 from evolution and 0.04074 from the formula, and the Fano factor rose to 0.836. The junction was unchanged, so the rise is due to the dilution. Inserting the central eigenvalues in (17) gives

1 − 0.2 × (0.986² + 0.299²)/(0.986 + 0.299) = 0.835.

13. Lemma 4: transmission of a saddle

A narrow constriction in a two-dimensional electron gas can be modelled near its centre by the potential energy

U(x,y) = −½mω_x²x² + ½mω_y²y²,

measured from the saddle point. The transverse motion is a harmonic oscillator with levels E_n = (n + ½)ω_y, n = 0, 1, 2, … . The potential is a sum of a function of x and a function of y, so the modes do not mix and are themselves the eigenchannels.

Lemma 4. The transmission of mode n is

T_n = 1/[1 + exp(−2π(E − E_n)/ω_x)]. (18)

Proof. Put ξ = x√(mω_x) and ε = (E − E_n)/ω_x. The longitudinal equation becomes

ψ″ + (ξ² + 2ε)ψ = 0.

For large ξ try ψ = ξ^ν e^{iξ²/2}. Then ψ′ = (ν/ξ + iξ)ψ, and

ψ″ = [(ν/ξ + iξ)² − ν/ξ² + i]ψ = [−ξ² + i(2ν + 1) + terms of order ξ⁻²]ψ.

Comparison with −(ξ² + 2ε) requires i(2ν + 1) = −2ε, so ν = iε − ½. This wave moves away from the saddle. Its complex conjugate moves towards it. For a wave incident from the left, with amplitudes t_n and r_n,

ξ → +∞: ψ = t_n ξ^{iε−½} e^{iξ²/2},

ξ → −∞: ψ = |ξ|^{−iε−½} e^{−iξ²/2} + r_n |ξ|^{iε−½} e^{iξ²/2}.

The solution ψ is analytic for all complex ξ. Continue it from the positive to the negative axis along a large arc ξ = ρe^{iφ}, with φ from 0 to π. The size of e^{iξ²/2} is exp(−½ρ² sin 2φ). In the first quadrant the outgoing form is the decaying one, and it is the whole solution there. In the second quadrant it is the growing one, and its coefficient remains well defined up to φ = π. The incident wave is negligibly small inside the second quadrant and becomes comparable on reaching the axis. The continued form therefore gives the reflected wave:

r_n = t_n e^{iπ(iε−½)} = −i t_n e^{−πε}.

Thus |r_n|² = |t_n|² e^{−2πε}. Conservation of flux, |r_n|² + |t_n|² = 1, gives T_n = |t_n|² = 1/(1 + e^{−2πε}). ∎

Direct integration of the differential equation at ε = −0.3, −0.1, 0 and 0.2 reproduced (18) with a largest absolute error in T of 5 × 10⁻⁶.

14. A GaAs point contact

The following inputs are rough typical values for a point contact in a GaAs electron gas: effective mass 0.067 m_e, ħω_y = 4.0 meV, ħω_x = 1.5 meV, sheet density 2.5 × 10¹¹ cm⁻², mobility 10⁶ cm²/Vs, bias 0.3 mV and bath temperature 0.1 K. The Fermi level is set 5.8 meV above the saddle.

The mode levels are 2.0, 6.0 and 10.0 meV. The lowest mode has T_0 = 1.000 and the third is closed, both to the digits given. For the second,

2π(5.8 − 6.0)/1.5 = −0.838, T_1 = 1/(1 + e^{0.838}) = 0.302.

Hence

Σ T_n = 1.302, Σ T_n(1 − T_n) = 0.302 × 0.698 = 0.211,

F = 0.211/1.302 = 0.162.

With 2e²/h = 77.48 μS, the conductance is 1.302 × 77.48 = 100.9 μS, and the current at 0.3 mV is 30.3 nA. The Poisson value 2eI is 9.70 × 10⁻²⁷ A²/Hz, so

S = 0.162 × 9.70 × 10⁻²⁷ = 1.57 × 10⁻²⁷ A²/Hz,

or about 40 fA/√Hz. The open mode carries most of the current without noise, and the noise comes from the second mode.

Now move the Fermi level relative to the saddle and hold the saddle energies fixed. At 2.0 meV the first mode is half open and F = 0.50. At 4.0 meV, midway between two levels, F = 0.0005. At 6.0 meV one mode is open and the next half open, so F = 0.25/1.5 = 0.167. At 8.0 meV F = 0.0002. The value 0.50 is not a maximum: while only the first mode is opening, F = 1 − T_0 falls steadily from 1. With N modes fully open and the next one at transmission T, F = T(1 − T)/(N + T). For N ≥ 1 this vanishes at T = 0 and at T = 1, so F has a maximum between successive plateaus. The maximum becomes lower as N grows, because the open modes add to the current and not to the noise.

15. What the idealizations cost

Energy dependence. By (18), T_1 changes on the scale ħω_x/2π = 0.24 meV, which is no larger than the 0.3 meV window. Even so, integration over the window at zero temperature gives F = 0.158, a change of 2%. Terms linear in energy cancel over a window centred on the Fermi level, which leaves the curvature. This supposes that the bias drops symmetrically about the saddle. If instead the whole window lies below 5.8 meV, its centre is at 5.65 meV, where (18) gives T_1 = 0.19 and F = 0.128, about 21% below 0.162.

Temperature. Write θ for temperature. Since f(1 − f) = −kθ df/dE, its integral over energy is kθ. For V ≫ kθ, the function f_L − f_R is a plateau with two smooth edges, and squaring it removes kθ at each edge. For constant T_n and two spins, (15) becomes

S = (2/π) [2kθ Σ T_n + (V − 2kθ) Σ T_n(1 − T_n)].

At zero bias the general expression gives (4kθ/π) Σ T_n = 4kθG, the equilibrium noise. Here kθ = 8.6 μeV, and the full integrals with T_n(E) give S/(2eI) = 0.208. After the zero-bias noise is subtracted, 0.150 remains. Thus even at 0.1 K, the ratio S/(2eI) without subtraction exceeds the theorem's F by 28%.

Heating. Suppose that half of the power IV, 4.5 pW, is deposited on each side and carried away by electrons alone. Suppose also that the leads are much longer than the mean free path, which is 8 μm here, so that the heat flow is diffusive, and that the electrons have a local temperature at each point. The estimate does not apply to shorter leads. The local temperature is the stricter condition: it requires electron–electron collisions, whose relaxation length at these energies is roughly tens of micrometres or more. In diffusive leads shorter than that, the electrons reaching the contact from one side are a mixture of the two reservoir distributions. The far reservoir contributes a fraction of about 0.005, the share of the voltage across one lead. The f(1 − f) terms in (15) then raise F by only about 0.01, less than a third of the rise from 0.150 to 0.184 found below. Let ρ be the electrical resistance measured along the lead from its cold end, and R its total. The Wiedemann–Franz law gives IV/2 = 𝓛θ dθ/dρ, with 𝓛 = π²k²/(3e²). Integration from the bath temperature θ_0 to the contact temperature θ_e yields

θ_e² = θ_0² + IVR/𝓛.

Two squares of the electron gas have R = 50 Ω, so θ_e = 0.169 K. If the background is measured at 0.1 K and subtracted, the inferred Fano factor is 0.184, which is 14% above 0.162. The two leads together take 1% of the applied voltage.

Interactions. They lie outside the theorem. One possible effect is a spin splitting of the mode levels. With an assumed splitting of 0.5 meV and the Fermi level held fixed, F becomes 0.135, which is 17% lower. If the mean transmission T̄ of the two spins were held fixed instead, a difference d between them would reduce the mean of T(1 − T) from T̄(1 − T̄) by d²/4.

Smaller effects. At a measuring frequency of 2 MHz, hf/eV is 3 × 10⁻⁵. The lead Fermi energy is 8.9 meV, or 0.6% of a 1.5 eV gap, which sets the rough scale of the change of mass with energy. The mean free path inferred from the mobility is 8 μm, against a saddle length √(ħ/mω_x) of 28 nm. This supports ballistic passage but does not by itself prove phase coherence.

Beside a real device. The inputs are rough assumed values, not those of one measured device. Of the effects estimated here, temperature, heating, the assumed spin splitting and an asymmetric drop of the bias change F most. The shape of the saddle is a further idealization: (18) holds for a parabola that continues without end, while a real constriction levels off into the leads, which can shift the transmission of a partly open mode. Among the cases worked out in this section the inferred F runs from about 0.13, with the whole bias window below 5.8 meV at zero temperature, to about 0.24, with heated, thermalized leads and no background subtracted. These are not bounds, since the effects that lower F can act together. The last value is 0.184 plus the share of the background, 0.2075 − 0.1502 = 0.057. At 300 K, kθ is 26 meV, far above both the bias and the saddle energies used here. The zero-temperature formula then fails for this contact. The occupations in (15) must be kept, but (15) alone is not enough: at 300 K electrons in GaAs also scatter strongly from phonons, which assumption (b) excludes. The numerical output gives the remaining figures.

Computed results

```
LATTICE TEST (hopping = 1, hbar = 1, one spin)
sites per leg and lead: 228
times used in the fits: 30 to 137
window: -0.6 to 0.6; leg energies: +0.3, -0.3
T_n at window centre: 0.9861, 0.2993
mean charge rate: evolved 0.24404, formula 0.24405
variance rate: evolved 0.04225, formula 0.04222
variance rate, naive diagonal rule: 0.08807
third cumulant rate: evolved 0.01375, formula 0.01376
Fano factor, full stream: evolved 0.1731
dilute stream, incident filling: 0.2
dilute variance rate: evolved 0.04076, formula 0.04074
Fano factor, dilute: evolved 0.8356
inverted parabola, largest error in T: 4.9e-06
GaAs POINT CONTACT (rough typical inputs)
effective mass: 0.067 m_e; gap: 1.5 eV
hbar omega_y: 4.0 meV; hbar omega_x: 1.5 meV
Fermi level above saddle: 5.8 meV
bias: 0.3 mV; bath temperature: 0.1 K
density: 2.5e+11 cm^-2; mobility: 1.0e+06 cm2/Vs
mode 0: level 2.0 meV, T = 1.000000
mode 1: level 6.0 meV, T = 0.302007
mode 2: level 10.0 meV, T = 0.000000
sum T: 1.3020; sum T(1-T): 0.2108
conductance quantum 2e^2/h: 77.481 uS
conductance: 100.88 uS
current: 30.264 nA
full Poisson noise 2eI: 9.698e-27 A^2/Hz
shot noise S: 1.570e-27 A^2/Hz
square root of S: 39.62 fA/sqrt(Hz)
Fano factor F: 0.1619
STAIRCASE: Fermi level above saddle, sum T, F
1.0 meV: 0.0149, 0.98506
2.0 meV: 0.5000, 0.50000
4.0 meV: 1.0000, 0.00046
5.0 meV: 1.0149, 0.01450
6.0 meV: 1.5000, 0.16667
8.0 meV: 2.0000, 0.00023
NEGLECTED EFFECTS
F with T_n(E) over the window, 0 K: 0.1584
k times bath temperature: 8.62 ueV
F from total noise at bath temperature: 0.2075
F after subtracting zero-bias noise: 0.1502
lead resistance per side: 49.9 ohm
share of voltage lost in leads: 1.01 %
Joule heat per side: 4.540 pW
heated electron temperature: 0.169 K
F with heating, bath zero-bias noise subtracted: 0.1840
F with spin splitting 0.5 meV, 0 K: 0.1348
hf/eV at 2 MHz: 2.8e-05
lead Fermi energy: 8.93 meV
lead Fermi energy / gap: 0.0060
mean free path: 8249 nm
saddle length sqrt(hbar/(m omega_x)): 27.5 nm
```
